Fermi–Dirac integrals: convolution form, log-concavity and bounds

1. Conventions

The normalised Fermi–Dirac integral of order j > −1 is

F_j(η) = [1/Γ(j+1)] ∫₀^∞ x^j / (1 + e^(x−η)) dx, (1)

with η real. Two auxiliary functions are used throughout:

p_j(s) = s^(j+1)/Γ(j+2) for s > 0, and p_j(s) = 0 for s ≤ 0;

ℓ(u) = e^u/(1 + e^u)² = 1/[4 cosh²(u/2)].

The function ℓ is the logistic probability density. It is positive and even, and it is the derivative of 1/(1 + e^(−u)), which runs from 0 to 1. Hence its integral over the real line is 1 and its mean is 0.

A positive function is called log-concave if its logarithm is concave. A function that vanishes outside an interval and is log-concave inside it is also called log-concave. A prime denotes the derivative with respect to the argument.

2. Statement

(A) Convolution form. For j > −1,

F_j(η) = ∫ p_j(η−u) ℓ(u) du, (2)

with the integral over all real u. The logistic density has variance π²/3. The right side converges for j > −2 and defines F_j for −2 < j ≤ −1. With this definition F_j′ = F_(j−1) for j > −1. Orders j ≤ −2 are defined by continuing this differentiation.

(B) Log-concavity. For j ≥ −1, F_j is strictly log-concave. Consequently

F_(j−1)² ≥ F_j F_(j−2), (3)

and the ratio R_j = F_j/F_(j−1) rises strictly with η, starting from the limit 1 at η → −∞.

(C) Bounds. For j > −2 and all real η, F_j(η) < e^η. For j ≥ 0 and η > 0, F_j(η) > η^(j+1)/Γ(j+2).

(D) Bracket for the Fermi level. Let a parabolic conduction band in equilibrium hold the electron density n = Nc F_(1/2)(η), where η = (EF − Ec)/kT, and put r = n/Nc. Then

ln r < η < (3√π r/4)^(2/3). (4)

The left end is the Boltzmann value. The right end, multiplied by kT, is the Fermi energy of the same density at zero temperature.

3. Proof of the convolution form

Let f(x) = 1/(1 + e^(x−η)). Its derivative is −ℓ(x−η), which equals −ℓ(η−x) because ℓ is even. Since (j+1)Γ(j+1) = Γ(j+2), the function x^j/Γ(j+1) is the derivative of p_j(x) for x > 0. Integration by parts in (1) gives

F_j(η) = [p_j(x) f(x)]₀^∞ + ∫₀^∞ p_j(x) ℓ(η−x) dx.

The boundary term vanishes at 0 because j + 1 > 0, and at infinity because f decays exponentially. The substitution u = η − x turns the remaining integral into (2).

Near s = 0 the function p_j(s) is integrable if j + 1 > −1, and at large s the factor ℓ(η−s) decays exponentially. The convolution therefore converges for j > −2. At j = −1 the function p_j is the unit step, and

F_(−1)(η) = ∫_(−∞)^η ℓ(u) du = 1/(1 + e^(−η)).

The variance follows from the expansion ℓ(u) = Σ (−1)^(k−1) k e^(−ku), valid for u > 0, with k = 1, 2, 3, … . Since ℓ is even,

∫ u² ℓ(u) du = 2 Σ (−1)^(k−1) k · 2/k³ = 4 Σ (−1)^(k−1)/k² = 4 · π²/12 = π²/3.

Termwise integration is justified because the integrals of the absolute values, 2/k² for each term, have a finite sum.

The order j = 1 shows directly how the variance enters. Because ℓ is even, F_1(−η) is half the mean of the square of the negative part of η − u, while F_1(η) is half the mean of the square of its positive part. Their sum is half the mean of (η − u)², so

F_1(η) + F_1(−η) = η²/2 + π²/6.

4. Proof of the derivative rule

Differentiation of ℓ gives ℓ′(u) = −ℓ(u) tanh(u/2). The derivative of tanh(u/2) is ½[1 − tanh²(u/2)]. By induction, each derivative of ℓ is ℓ times a polynomial in tanh(u/2), and is bounded by a constant times ℓ. For η ≤ A one has ℓ(η−s) < e^(A−s), so the integrals obtained by differentiating (2) have an integrable bound that does not depend on η. Differentiation under the integral is therefore allowed, to any order.

For j > −1, using dℓ(η−s)/ds = −ℓ′(η−s) and integrating by parts,

F_j′(η) = ∫₀^∞ p_j(s) ℓ′(η−s) ds
= −[p_j(s) ℓ(η−s)]₀^∞ + ∫₀^∞ p_j′(s) ℓ(η−s) ds.

The boundary term is zero, and p_j′ = s^j/Γ(j+1) = p_(j−1) for s > 0. Hence F_j′ = F_(j−1).

For an order j ≤ −2, choose an integer m with j + m > −2 and define F_j as the m-th derivative of F_(j+m). Different choices of m agree by the rule just proved. In particular F_(−2) = F_(−1)′ = ℓ. The rule F_j′ = F_(j−1) now holds for all real orders.

5. Proof of log-concavity

Step 1: the two factors. The second derivative of ln ℓ is

(ln ℓ)″ = −½ sech²(u/2) = −2ℓ(u) < 0,

so ℓ is strictly log-concave. On s > 0, ln p_j(s) equals (j+1) ln s minus a constant. This is concave for j ≥ −1, and p_j vanishes outside the interval s > 0. Hence p_j is log-concave for j ≥ −1.

Step 2: a four-point inequality. Let φ be log-concave, and let x₁ < x₂ and y₁ < y₂. The four differences satisfy

(x₁−y₁) + (x₂−y₂) = (x₁−y₂) + (x₂−y₁),

and x₁−y₂ is the smallest and x₂−y₁ the largest of them. Thus, for some λ between 0 and 1,

x₁−y₁ = (1−λ)(x₁−y₂) + λ(x₂−y₁),
x₂−y₂ = λ(x₁−y₂) + (1−λ)(x₂−y₁).

Applying concavity of ln φ to both lines and adding gives

φ(x₁−y₁) φ(x₂−y₂) − φ(x₁−y₂) φ(x₂−y₁) ≥ 0. (5)

If φ vanishes at one of the outer points, (5) holds because the subtracted product is zero. If φ is positive and strictly log-concave, the inequality is strict.

Step 3: composition. Write the left side of (5) as D_φ(x₁,x₂; y₁,y₂). From (2), with a shift of the integration variable,

F_j(x−z) = ∫ p_j(x−y) ℓ(y−z) dy.

Take x₁ < x₂ and z₁ < z₂. Expanding the two products of integrals gives

F_j(x₁−z₁) F_j(x₂−z₂) − F_j(x₁−z₂) F_j(x₂−z₁)
= ∫∫ p_j(x₁−y₁) p_j(x₂−y₂) D_ℓ(y₁,y₂; z₁,z₂) dy₁ dy₂,

with both integrals over the real line. The factor D_ℓ changes sign when y₁ and y₂ are exchanged. Renaming the variables in the half-plane y₁ > y₂ and adding that part to the other half gives

F_j(x₁−z₁) F_j(x₂−z₂) − F_j(x₁−z₂) F_j(x₂−z₁)
= ∫∫_(y₁<y₂) D_p(x₁,x₂; y₁,y₂) D_ℓ(y₁,y₂; z₁,z₂) dy₁ dy₂, (6)

where D_p belongs to φ = p_j. By Step 2, D_ℓ > 0 and D_p ≥ 0 in the region of integration. In the part y₁ < x₁ < y₂ < x₂ the value p_j(x₁−y₂) is zero while p_j(x₁−y₁) and p_j(x₂−y₂) are positive, so D_p > 0 there. This part has positive area. The right side of (6) is therefore positive.

Step 4: conclusion. Choose x₂ = x₁ + d and z₂ = z₁ + d with d > 0, and put η = x₁ − z₁. Then (6) yields

F_j(η)² > F_j(η−d) F_j(η+d).

Thus ln F_j at the midpoint of any interval exceeds the mean of its values at the two ends. A continuous function with this property is strictly concave, so F_j is strictly log-concave for j ≥ −1.

Step 5: derivatives and ratio. The second derivative of a concave function is not positive. With the derivative rule,

(ln F_j)″ = [F_j F_(j−2) − F_(j−1)²]/F_j² ≤ 0,

which is (3). The first derivative is (ln F_j)′ = F_(j−1)/F_j = 1/R_j. It is positive: for j > −1 the convolution integral for F_(j−1) has a positive integrand, and for j = −1 one has F_(−2) = ℓ > 0. The derivative of a differentiable, strictly concave function decreases strictly, so R_j increases strictly.

6. Proof of the bounds and of the limit of the ratio

Put t = e^(η−s), which gives ℓ(η−s) = t/(1+t)². For t > 0,

(1+t)²(1−2t) = 1 − 3t² − 2t³ < 1,

and therefore

t − 2t² < t/(1+t)² < t.

Multiply by p_j(s) and integrate over s > 0. Since ∫₀^∞ p_j(s) e^(−ks) ds = k^(−j−2) for k > 0, the result for j > −2 is

e^η − 2^(−j−1) e^(2η) < F_j(η) < e^η. (7)

The right half is the upper bound in (C). For j = −2, where F_(−2) = ℓ, the inequality for t/(1+t)² with t = e^η is (7) itself. Dividing (7) by e^η shows that F_j/e^η → 1 as η → −∞ for each j ≥ −2. Applied to the orders j and j−1, this gives R_j → 1 for each j ≥ −1 and completes (B).

For the lower bound let j ≥ 0 and η > 0. The function x ↦ p_j(x) is convex on the real line, because its exponent j+1 is at least 1. It lies on or above its tangent at x = η:

p_j(η−u) ≥ p_j(η) − u p_j′(η).

For u > η the left side is zero. Writing x = η − u < 0, the right side is η^j[(j+1)x − jη]/Γ(j+2), which is negative. The inequality is thus strict on an interval to which ℓ gives positive weight. Averaging with ℓ removes the linear term, since the mean is 0, and leaves

F_j(η) > p_j(η) = η^(j+1)/Γ(j+2).

7. Proof of the bracket for the Fermi level

The premises are thermal equilibrium, a band edge Ec, and a density of states including spin of

g(E) = [1/(2π²)] (2m/ħ²)^(3/2) (E − Ec)^(1/2) for E > Ec.

Here m is the density-of-states mass that includes all equivalent valleys. Let k be the Boltzmann constant and T the temperature. With E − Ec = kTx,

n = ∫ g(E)/(1 + e^((E−EF)/kT)) dE = [1/(2π²)] (2mkT/ħ²)^(3/2) Γ(3/2) F_(1/2)(η).

Since Γ(3/2) = √π/2, this is n = Nc F_(1/2)(η) with

Nc = 2[mkT/(2πħ²)]^(3/2).

By (7), F_(1/2) tends to 0 as η → −∞. By the lower bound it grows without limit as η → ∞. It also rises strictly, because its derivative F_(−1/2) is positive. Hence r = F_(1/2)(η) has one solution η for each r > 0.

The upper bound on F_(1/2) gives r < e^η, so η > η_B = ln r. If η > 0, the lower bound with Γ(5/2) = 3√π/4 gives r > 4η^(3/2)/(3√π), and hence

η < η_0 = (3√π r/4)^(2/3).

If η ≤ 0, the same inequality holds because η_0 > 0. This proves (4).

At zero temperature the states are filled up to an energy ε_0 above Ec, so that

n = ∫₀^(ε_0) g dε = [1/(3π²)] (2mε_0/ħ²)^(3/2), where ε = E − Ec,

and therefore ε_0 = ħ²(3π²n)^(2/3)/(2m). Inserting Nc into η_0 gives kTη_0 = ε_0. The upper end of the bracket, in energy units, is thus independent of temperature.

8. A narrower bracket from log-concavity

Strict concavity places the graph of ln F_(1/2) below its tangents and above its chords, apart from the points of contact. Both facts improve (4).

The tangent at η_B has slope F_(−1/2)(η_B)/F_(1/2)(η_B). At the solution η the graph has height ln r and lies below the tangent. Hence

η > η_T = η_B + [F_(1/2)(η_B)/F_(−1/2)(η_B)] ln[r/F_(1/2)(η_B)]. (8)

Since F_(1/2)(η_B) < e^(η_B) = r, the logarithm is positive and η_T > η_B.

The chord between η_B and η_0 reaches the height ln r at

η_C = η_B + (η_0 − η_B) ln[r/F_(1/2)(η_B)] / ln[F_(1/2)(η_0)/F_(1/2)(η_B)]. (9)

This point lies between η_B and η_0, because r lies between the values of F_(1/2) at the two ends. The graph is above the chord there, so F_(1/2)(η_C) > r and η < η_C. Altogether

η_B < η_T < η < η_C < η_0.

The rising ratio R_(1/2) carries this bracket over to the Einstein relation. Consider an isothermal layer with uniform band parameters and the electron current density J = qμnℰ + qD dn/dx, where q is the elementary charge, μ the mobility, D the diffusion coefficient and ℰ the field. In equilibrium J = 0 and EF is constant, while dEc/dx = qℰ. Then

dn/dx = −Nc F_(−1/2)(η) qℰ/kT,

and for ℰ ≠ 0 the condition J = 0 gives

D/μ = (kT/q) F_(1/2)(η)/F_(−1/2)(η) = (kT/q) R_(1/2)(η).

By (B), D/μ at fixed temperature exceeds kT/q and rises with electron density. Its value at η lies between those at η_T and η_C.

9. Numerical illustration

Take a model of n-type silicon with an electron density of 5 × 10¹⁹ cm⁻³ at 300 K. The conduction band is parabolic with an assumed density-of-states mass of 1.1 free-electron masses, all valleys included. The results below belong to this model.

The effective density of states is Nc = 2.90 × 10¹⁹ cm⁻³, so r = 1.727, and kT = 25.85 meV. The ends of the first bracket are

η_B = ln r = 0.5464,
η_0 = (3√π r/4)^(2/3) = 1.740.

Numerical values of the integrals at these points are F_(1/2)(η_B) = 1.155, F_(−1/2)(η_B) = 0.8276 and F_(1/2)(η_0) = 2.458. Equations (8) and (9) then give η_T = 1.108 and η_C = 1.182. Numerical solution of F_(1/2)(η) = r gives η = 1.143.

In terms of EF − Ec the values are:

Boltzmann value, lower bound: 14.1 meV
Tangent, lower bound: 28.6 meV
Numerical solution: 29.5 meV
Chord, upper bound: 30.6 meV
Zero-temperature value, upper bound: 45.0 meV

The Fermi level of the model lies above the conduction-band edge, since the Boltzmann lower bound is already positive. The tangent and the chord reduce the width of the bracket from 30.9 meV to 1.93 meV. For the same layer the ratio D/μ lies between 40.6 mV and 41.3 mV, compared with kT/q = 25.9 mV.